# Born stability criteria of a cubic crystal

A cubic crystal under no stress is stable against every small homogeneous strain if and only if

$$C_{11}+2C_{12}>0,\qquad C_{11}-C_{12}>0,\qquad C_{44}>0 .$$

The eight problems below derive these criteria, turn them into bounds on Poisson's ratio, and apply them to the wiring metals copper and aluminium.

**Conventions**

- The axes $x_1,x_2,x_3$ lie along the cube edges. The strain $\varepsilon_{ij}$ is symmetric, and tensile stress is positive.
- The constants $C_{11},C_{12},C_{44}$ are the Voigt constants. Hooke's law reads $\sigma_{11}=C_{11}\varepsilon_{11}+C_{12}(\varepsilon_{22}+\varepsilon_{33})$ and $\sigma_{23}=2C_{44}\varepsilon_{23}$, and the other components follow by cyclic exchange of the axes.
- $W$ is the energy change per unit reference volume. At constant temperature it is the Helmholtz free energy and the constants are isothermal. At constant entropy it is the internal energy and the constants are adiabatic.
- "Stable" means that the second-order part of $W$ is positive for every nonzero homogeneous strain.

## Problem 1. Why zero stress matters

Let a crystal be deformed by the symmetric deformation gradient $F=1+\varepsilon$. Its energy depends on the Lagrangian strain $\eta=\tfrac12(F^TF-1)$. Show that at zero initial stress the second-order energy is a quadratic form in $\varepsilon$ whose coefficients are the elastic constants alone.

**Solution.** Since $F$ is symmetric,

$$\eta=\tfrac12\left[(1+\varepsilon)^2-1\right]=\varepsilon+\tfrac12\varepsilon^2 .$$

Expand the energy about the initial state, with initial stress $\sigma^0$ and summation over repeated indices:

$$W=\sigma^0_{ij}\eta_{ij}+\tfrac12 C_{ijkl}\eta_{ij}\eta_{kl}+O(\eta^3).$$

Inserting $\eta$ gives, up to second order,

$$W=\sigma^0_{ij}\varepsilon_{ij}+\tfrac12\sigma^0_{ij}\varepsilon_{ik}\varepsilon_{kj}+\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}.$$

The middle term is of second order although it comes from the linear term in $\eta$. An initial stress therefore enters the stability question beside the elastic constants. For $\sigma^0=0$ both stress terms vanish, and

$$W=\tfrac12C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}.$$

A general deformation gradient is a symmetric stretch followed by a rotation. The rotation drops out of $F^TF$, so symmetric $F$ covers all cases. With no loads on the surface there is no external work to add, and the sign of this quadratic form decides stability.

## Problem 2. Three constants from cubic symmetry

A quadratic form in six strain components has 21 coefficients. Every cubic crystal has twofold rotations about the cube edges and threefold rotations about the body diagonals. Show that these leave three coefficients.

**Solution.** The twofold rotation about $x_3$ reverses $x_1$ and $x_2$. It changes the sign of $\varepsilon_{13}$ and $\varepsilon_{23}$ and keeps the other four components. The rotations about $x_1$ and $x_2$ act in the same way with the axes exchanged.

- **Normal strain times shear strain.** Each shear component changes sign under two of the three rotations, while the normal strains do not change. The coefficient of such a product must equal its own negative, so it is zero.
- **Product of two different shears.** Take $\varepsilon_{12}\varepsilon_{13}$. The rotation about $x_3$ keeps the first factor and reverses the second, so the coefficient is zero. The other two products vanish by exchange of axes.

What remains are the squares of the six components and the three products of different normal strains. The threefold rotation about $[111]$ permutes the axes cyclically. It makes the coefficients equal within each of three groups: squares of normal strains, products of normal strains, and squares of shears.

The values of the three coefficients follow from Hooke's law. For a normal strain $\varepsilon_{11}$ alone, the work is $\int C_{11}\varepsilon\,d\varepsilon=\tfrac12C_{11}\varepsilon_{11}^2$. For a shear, both $\varepsilon_{23}$ and $\varepsilon_{32}$ do work, so the result is $\int 2\cdot2C_{44}\varepsilon\,d\varepsilon=2C_{44}\varepsilon_{23}^2$. The mixed coefficient is $\partial\sigma_{11}/\partial\varepsilon_{22}=C_{12}$. Hence

$$W=\tfrac12C_{11}(\varepsilon_{11}^2+\varepsilon_{22}^2+\varepsilon_{33}^2)+C_{12}(\varepsilon_{11}\varepsilon_{22}+\varepsilon_{22}\varepsilon_{33}+\varepsilon_{33}\varepsilon_{11})+2C_{44}(\varepsilon_{23}^2+\varepsilon_{13}^2+\varepsilon_{12}^2).$$

## Problem 3. The Kelvin matrix and its eigenvalues

Collect the strain in the Kelvin vector

$$e=(\varepsilon_{11},\varepsilon_{22},\varepsilon_{33},\sqrt2\,\varepsilon_{23},\sqrt2\,\varepsilon_{13},\sqrt2\,\varepsilon_{12})^T .$$

Write $W=\tfrac12e^TKe$, and find the eigenvalues and eigenvectors of $K$.

**Solution.** The factors $\sqrt2$ make the squared length of the vector equal to that of the tensor, $e^Te=\varepsilon_{ij}\varepsilon_{ij}$, because each shear occurs twice in the tensor. The shear energy becomes $2C_{44}\varepsilon_{23}^2=\tfrac12(2C_{44})(\sqrt2\,\varepsilon_{23})^2$, so the diagonal shear entries are $2C_{44}$:

$$K=\begin{pmatrix}C_{11}&C_{12}&C_{12}&0&0&0\\C_{12}&C_{11}&C_{12}&0&0&0\\C_{12}&C_{12}&C_{11}&0&0&0\\0&0&0&2C_{44}&0&0\\0&0&0&0&2C_{44}&0\\0&0&0&0&0&2C_{44}\end{pmatrix}.$$

The shear block is already diagonal. In the normal block, the vector $(1,1,1)$ gives $C_{11}+2C_{12}$ in each row. For any vector $(a,b,c)$ with $a+b+c=0$, the first row gives $C_{11}a+C_{12}(b+c)=(C_{11}-C_{12})a$, and the other rows do likewise. Such vectors span two dimensions.

| Eigenvalue | Multiplicity | Strain |
|---|---|---|
| $C_{11}+2C_{12}$ | 1 | uniform dilation, $(1,1,1)/\sqrt3$ |
| $C_{11}-C_{12}$ | 2 | $(2,-1,-1)/\sqrt6$ and $(0,1,-1)/\sqrt2$ |
| $2C_{44}$ | 3 | shears $\varepsilon_{23}$, $\varepsilon_{13}$, $\varepsilon_{12}$ |

The middle family stretches and shortens the cube edges at constant volume to first order, since its trace is zero. The last family changes the angles between the edges.

In the Voigt matrix the strain vector contains $2\varepsilon_{23}$ instead of $\sqrt2\,\varepsilon_{23}$, and the shear entries are $C_{44}$. Its last three eigenvalues are half of the Kelvin ones, so both matrices give the same signs.

## Problem 4. The criteria are necessary and sufficient

Show that $W>0$ for every nonzero strain if and only if the three different eigenvalues are positive.

**Solution.** Expand $e$ in the orthonormal eigenvectors of Problem 3. The energy separates into squares:

$$W=\tfrac12(C_{11}+2C_{12})\frac{(\varepsilon_{11}+\varepsilon_{22}+\varepsilon_{33})^2}{3}+\tfrac12(C_{11}-C_{12})\left[\frac{(2\varepsilon_{11}-\varepsilon_{22}-\varepsilon_{33})^2}{6}+\frac{(\varepsilon_{22}-\varepsilon_{33})^2}{2}\right]+2C_{44}(\varepsilon_{23}^2+\varepsilon_{13}^2+\varepsilon_{12}^2).$$

*Sufficient.* Let $\lambda_{\min}$ be the smallest eigenvalue. Replacing each eigenvalue by $\lambda_{\min}$ cannot raise the sum, so

$$W\ge\tfrac12\lambda_{\min}\,\varepsilon_{ij}\varepsilon_{ij}.$$

If $\lambda_{\min}>0$, the right-hand side is positive for every nonzero strain.

*Necessary.* If one eigenvalue $\lambda$ is zero or negative, choose its eigenvector as the strain. Then $W=\tfrac12\lambda\,\varepsilon_{ij}\varepsilon_{ij}\le0$, which contradicts $W>0$.

The three signs are therefore the complete criterion. When the smallest eigenvalue is zero, the second-order energy vanishes along its eigenvector, and higher orders have to decide whether the energy rises or falls there.

The first criterion is a statement about the bulk modulus $B$. Under a uniform dilation the mean stress is $B$ times the relative volume change, and Hooke's law gives $B=(C_{11}+2C_{12})/3$.

## Problem 5. What follows for $C_{11}$ and $C_{12}$

Show that a stable crystal has $C_{11}>|C_{12}|$. Is this inequality, together with $C_{44}>0$, enough for stability?

**Solution.** Add the first criterion to twice the second:

$$(C_{11}+2C_{12})+2(C_{11}-C_{12})=3C_{11}>0 .$$

So $C_{11}$ is positive, and the two criteria can be written as

$$-\tfrac12<\frac{C_{12}}{C_{11}}<1 .$$

This interval lies inside $(-1,1)$, hence $C_{11}>|C_{12}|$.

The converse fails. Take $C_{12}=-\tfrac34C_{11}$ with $C_{11}>0$. Then $|C_{12}|<C_{11}$, but $C_{11}+2C_{12}=-\tfrac12C_{11}<0$, and the crystal is unstable against dilation. The inequality $C_{11}>|C_{12}|$ is necessary, and for negative $C_{12}$ the stronger bound $C_{11}>2|C_{12}|$ has to be checked.

## Problem 6. Bounds on Poisson's ratio along [100]

A rod with its axis along $[100]$ carries the uniaxial stress $\sigma_{11}=\sigma$. Find its Young's modulus $E_{100}$ and Poisson's ratio $\nu_{100}=-\varepsilon_{22}/\varepsilon_{11}$. Show that stability implies $-1<\nu_{100}<\tfrac12$, and find what must be added for the converse.

**Solution.** The two lateral strains are equal by symmetry. The lateral stress vanishes:

$$0=C_{12}\varepsilon_{11}+(C_{11}+C_{12})\varepsilon_{22}\quad\Rightarrow\quad\nu_{100}=\frac{C_{12}}{C_{11}+C_{12}} .$$

The axial stress is $\sigma=(C_{11}-2\nu_{100}C_{12})\varepsilon_{11}$, so

$$E_{100}=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}+C_{12}} .$$

Now form the distances of $\nu_{100}$ from the two proposed bounds:

$$1+\nu_{100}=\frac{C_{11}+2C_{12}}{C_{11}+C_{12}},\qquad \tfrac12-\nu_{100}=\frac{C_{11}-C_{12}}{2(C_{11}+C_{12})} .$$

In a stable crystal both numerators are positive. The denominator is positive too, because $3(C_{11}+C_{12})=2(C_{11}+2C_{12})+(C_{11}-C_{12})$. Both distances are positive, which proves $-1<\nu_{100}<\tfrac12$.

*Converse.* Suppose $-1<\nu_{100}<\tfrac12$ and $C_{11}>0$. Both numerators then have the sign of $C_{11}+C_{12}$, so they share one sign. Their combination in Problem 5 equals $3C_{11}>0$, so that sign is positive. With $C_{44}>0$ added, all three criteria hold. The condition on $C_{44}$ cannot be dropped, since $\nu_{100}$ does not contain $C_{44}$.

**What happens at the bounds.** Keep $C_{11}>0$ fixed and vary $C_{12}$.

- For $C_{12}\to C_{11}$, $\nu_{100}\to\tfrac12$ and $E_{100}\to0$. The rod loses its resistance to stretching. Its relative volume change per unit stress is $(1-2\nu_{100})/E_{100}=1/(C_{11}+2C_{12})$, which stays finite.
- For $C_{12}\to-\tfrac12C_{11}$, $\nu_{100}\to-1$ and again $E_{100}\to0$. Here the volume change per unit stress diverges, because the bulk modulus vanishes.

## Problem 7. Three trial sets of constants

Three model crystals have the assumed constants below, in GPa. Decide for each whether it is stable, and name the strain that lowers the energy if it is not.

| Model | $C_{11}$ | $C_{12}$ | $C_{44}$ |
|---|---|---|---|
| A | 100 | −60 | 40 |
| B | 100 | 110 | 40 |
| C | 100 | 50 | −5 |

**Solution.** Insert the constants into the eigenvalues of Problem 3, again in GPa, and into $\nu_{100}$ of Problem 6:

| Model | $C_{11}+2C_{12}$ | $C_{11}-C_{12}$ | $2C_{44}$ | $\nu_{100}$ |
|---|---|---|---|---|
| A | −20.0 | 160 | 80.0 | −1.50 |
| B | 320 | −10.0 | 80.0 | 0.524 |
| C | 200 | 50.0 | −10.0 | 0.333 |

All three models are unstable, each for a different reason.

- **Model A** satisfies $C_{11}>|C_{12}|$ and still fails, because its bulk modulus is negative. Its Poisson's ratio lies below $-1$. A uniform strain $\varepsilon_{11}=\varepsilon_{22}=\varepsilon_{33}=\delta$ has $\varepsilon_{ij}\varepsilon_{ij}=3\delta^2$, so $W=\tfrac32(C_{11}+2C_{12})\delta^2$. For $\delta=$ 0.001 this is −3.00 × 10⁴ J/m³, a lowering of the energy for expansion and compression alike.
- **Model B** has a positive bulk modulus but $C_{12}>C_{11}$. Its Poisson's ratio lies above $\tfrac12$. Strains of the type $(2,-1,-1)$ lower the energy.
- **Model C** has a Poisson's ratio inside the allowed interval. It fails through $C_{44}<0$, and a shear such as $\varepsilon_{12}$ lowers the energy.

## Problem 8. Copper and aluminium

Test fcc Cu and fcc Al at 300 K and zero stress. Identify the softest strain of each metal, and find by how much $C_{12}$ would have to rise, at fixed $C_{11}$ and $C_{44}$, to reach the stability limit.

**Solution.** The inputs are the room-temperature constants listed by D. N. Blaschke, used here for 300 K. The verdict applies to the thermal condition, constant temperature or constant entropy, to which the inserted constants belong.

| Quantity | Cu | Al |
|---|---|---|
| $C_{11}$ (GPa) | 168.3 | 106.75 |
| $C_{12}$ (GPa) | 121.2 | 60.41 |
| $C_{44}$ (GPa) | 75.7 | 28.34 |
| $C_{11}+2C_{12}$ (GPa) | 410.7 | 227.6 |
| $C_{11}-C_{12}$ (GPa) | 47.10 | 46.34 |
| $2C_{44}$ (GPa) | 151.4 | 56.68 |
| $B$ (GPa) | 137 | 75.9 |
| $E_{100}$ (GPa) | 66.8 | 63.1 |
| $\nu_{100}$ | 0.419 | 0.361 |

**Verdict.** All three eigenvalues are positive for both metals. By Problem 4, both are stable at zero stress against every small homogeneous strain. The values of $\nu_{100}$ lie between $-1$ and $\tfrac12$, as Problem 6 requires.

**Softest strain.** In both metals the smallest eigenvalue is $C_{11}-C_{12}$. The cheapest strains at given size $\sqrt{\varepsilon_{ij}\varepsilon_{ij}}$ are therefore those that change the edge lengths at constant volume. For a size of 0.001, the bound of Problem 4 gives an energy of at least 2.36 × 10⁴ J/m³ in Cu and 2.32 × 10⁴ J/m³ in Al, and these strains attain it.

**Comparing the shears.** The ratio $2C_{44}/(C_{11}-C_{12})$ compares the energies of the two volume-conserving families at equal size. It is 3.21 for Cu and 1.22 for Al. A value of 1 would make all volume-conserving strains of equal size cost the same energy, and Al is closer to that case than Cu.

**Distance to the limit.** Raising $C_{12}$ increases $C_{11}+2C_{12}$ and lowers $C_{11}-C_{12}$, so the limit is reached at $C_{12}=C_{11}$. The required rise is $C_{11}-C_{12}$. Relative to the present $C_{12}$ this is

$$\frac{C_{11}-C_{12}}{C_{12}}$$

with the value 38.9 % for Cu and 76.7 % for Al. By this relative measure Cu lies closer to the limit, although its eigenvalue $C_{11}-C_{12}$ is slightly larger than that of Al. The larger $\nu_{100}$ of Cu expresses the same order: by Problem 6, the distance $\tfrac12-\nu_{100}$ measures $C_{11}-C_{12}$ against $2(C_{11}+C_{12})$.